Splitting Two Planar Dielectrics into More Layers Does Not Raise Capacitance

**Definitions and conventions**

Two flat metal plates of area A face each other, with their lateral size much larger than their separation, so that edge fields can be neglected. The z axis runs from the positive plate to the negative one. Between them lie plane layers of two insulators, with relative permittivities k₁ and k₂ and total thicknesses t₁ and t₂. The full separation is T = t₁ + t₂. The repeat number N counts identical pairs, so each pair contains a layer of thickness t₁/N and a layer of thickness t₂/N. Comparisons between values of N hold t₁, t₂, k₁ and k₂ fixed.

The insulators are linear and local: at each point D = ε₀kE, where E is the electric field, D the displacement and ε₀ the vacuum permittivity. The polarization is P = D − ε₀E. The free charge per area on the positive plate is q, the voltage is V, and the capacitance per area is C = q/V. At first there is no free charge inside the stack. Ferroelectric hysteresis is outside this description.

Lengths are in nm and capacitances per area in μF/cm². In these units ε₀ = 0.8854 μF nm/cm². A field of 1 V/nm equals 10 MV/cm.

**The belief and its attraction**

The belief is that a laminate of many thin layers stores more charge at a given voltage than a laminate of a few thick ones, even when the total amount of each material is the same. Two arguments speak for it.

The first starts from a correct fact. A layer of thickness t has capacitance per area ε₀k/t, so cutting it into N equal parts gives parts that each have N times the original capacitance. The second points to the interfaces. Bound charge appears where two different dielectrics meet, and more repeats mean more interfaces. Since polarization is what makes a dielectric raise capacitance, more charged interfaces seem to promise more of it.

Both arguments leave out how the pieces combine. The layers lie one behind the other along the field, so their voltages add.

**The field in the stack**

The layers are uniform in the lateral directions, so D points along z and depends on z alone. Without free charge inside the stack, Gauss's law gives

dD/dz = 0.

Hence D has one value throughout, and at the positive plate this value is q. The field in a layer of material i is

Eᵢ = q/(ε₀kᵢ).

The voltage is the sum of field times thickness over the layers. There are N layers of each material:

V = N · [q/(ε₀k₁)] · (t₁/N) + N · [q/(ε₀k₂)] · (t₂/N).

The factors N cancel in each term, which leaves

V = (q/ε₀)(t₁/k₁ + t₂/k₂).

With the abbreviation

S = t₁/k₁ + t₂/k₂,

the capacitance per area is

C = q/V = ε₀/S.

Equal division was not essential. If material 1 is cut into unequal pieces, their thicknesses still add up to t₁, and each piece has the same field E₁. The order of the pieces does not enter a sum either. The result therefore holds for any planar division and any sequence.

The first argument can now be completed. One part of material i has capacitance Nε₀kᵢ/tᵢ. Its reciprocal is tᵢ/(Nε₀kᵢ), and N such reciprocals add up to tᵢ/(ε₀kᵢ), the value before cutting. The gain of each part is cancelled by the number of parts in series.

It is useful to define an effective permittivity by C = ε₀k_eff/T. Comparison with C = ε₀/S gives

1/k_eff = S/T = (t₁/T)(1/k₁) + (t₂/T)(1/k₂).

This is a weighted average of 1/k₁ and 1/k₂, so k_eff lies between k₁ and k₂. If k₁ = k₂ = k, it reduces to k, as it must for a uniform insulator. If k₁ becomes very large at fixed k₂, S tends to t₂/k₂. The low-permittivity material then sets a ceiling of ε₀k₂/t₂ on the capacitance, however finely it is divided.

**A number**

Take 6.0 nm of ZrO₂ with k₁ = 38 and 1.0 nm of Al₂O₃ with k₂ = 9. These are rough values for a memory capacitor. The two contributions are

t₁/k₁ = 6.0/38 = 0.1579 nm,

t₂/k₂ = 1.0/9 = 0.1111 nm,

so S = 0.2690 nm and

C = 0.8854/0.2690 = 3.291 μF/cm².

The effective permittivity is 26.0. A layer of SiO₂ with k = 3.9 would need a thickness of 3.9S = 1.05 nm to give the same capacitance.

For N = 4 the sublayers are 1.50 nm and 0.25 nm thick. One ZrO₂ sublayer now has 22.431 μF/cm² and one Al₂O₃ sublayer 31.875 μF/cm², compared with 5.608 and 7.969 for the undivided layers. In series,

1/C = 4/22.431 + 4/31.875 = 0.3038 cm²/μF,

which again gives C = 3.291 μF/cm². The symmetric order ZrO₂/Al₂O₃/ZrO₂, with the same totals, gives this value too.

These capacitances were also computed without assuming that D is continuous. Every plate and interface was treated as a charged sheet with its Coulomb field, and the polarization of each layer was solved together with the field it feels. For N = 1, 2 and 4 this gave 3.2914 μF/cm² each time.

**What the interface charge does**

The polarization in material i is

Pᵢ = D − ε₀Eᵢ = D(1 − 1/kᵢ).

The bound charge per area on an interface is the polarization on its left minus that on its right. Going from ZrO₂ to Al₂O₃ it is

σ_b = P₁ − P₂ = D(1/k₂ − 1/k₁).

This is positive for k₁ > k₂. At the next interface the materials are exchanged and the charge is −σ_b. A stack of N pairs has 2N − 1 inner interfaces, with charges of equal size and alternating sign.

To see what matters for the voltage, write ε₀E = D − P and integrate across the stack:

ε₀V = DT − ∫P dz.

At fixed plate charge, polarization lowers the voltage through the integral of P over thickness. That integral is

∫P dz = P₁t₁ + P₂t₂,

which contains no N. New interfaces add charged sheets, but they do not add to this integral.

At 0.55 V the plate charge is D = 3.2914 × 0.55 = 1.810 μC/cm², and each inner interface carries a bound charge of size 0.1535 μC/cm². The sizes add up to 0.15 μC/cm² for N = 1 and to 1.07 μC/cm² for N = 4. Meanwhile ∫P dz stays at 12.185 μC nm/cm². The second argument counts the first quantity, while the voltage depends on the second.

**Planar layering gives the least capacitance**

The planar laminate is in fact the worst arrangement of its materials. Keep the flat plates, the volumes At₁ and At₂, and the two isotropic permittivities, but allow any arrangement in space. Let Q = qA be the total plate charge and write ε = ε₀k. The stored energy is

U = ∫ D²/(2ε) dv = Q²/(2C_tot),

where C_tot is the total capacitance. Compare the true displacement D with a trial D + d. The trial must also be free of divergence and carry the same total charge, so d has zero divergence and zero net flux through each plate. No flux leaves through the sides. Expanding the square gives

U[D + d] = U[D] + ∫ E·d dv + ∫ d²/(2ε) dv.

Since E = −∇φ and d has no divergence, E·d = −∇·(φd). The middle term is therefore a surface integral of φd. On each plate φ is constant and the net flux of d is zero, so this term vanishes. The last term is not negative. The true field thus has the lowest energy among the permitted trials.

A uniform displacement Q/A along z is a permitted trial for every arrangement. Its energy is

(Q/A)²/(2ε₀) · (At₁/k₁ + At₂/k₂) = Q²S/(2ε₀A).

Therefore Q²/(2C_tot) ≤ Q²S/(2ε₀A), or

C_tot/A ≥ ε₀/S.

Planar layers reach equality. As an example of a broken plane, let the same Al₂O₃ volume form long bars 2 nm thick and 2 nm wide, repeated every 4 nm in the middle of the ZrO₂. A two-dimensional solution of the field equation gives 3.95 μF/cm², which is 20 % above the planar value. The gain comes from geometry: part of the flux now passes between the bars through ZrO₂ alone. Such gaps may also open an easier path for leakage, which this calculation does not treat.

**Leaky layers**

Real insulators conduct a little, and free charge can then collect at the interfaces. This is the Maxwell–Wagner effect, and it removes the assumption that D is the same in all layers. Let material i have a constant conductivity σᵢ and permittivity εᵢ = ε₀kᵢ, let the electrodes exchange charge freely with the layers, and let fields vary as exp(iωt). The total current density, conduction plus displacement, is (σᵢ + iωεᵢ)Eᵢ. Charge conservation makes this total the same in every layer. The impedance for unit area is therefore

Z = t₁/(σ₁ + iωε₁) + t₂/(σ₂ + iωε₂).

Again the N layers of each material have been added, and N has cancelled.

At low frequency, 1/(σ + iωε) ≈ 1/σ − iωε/σ². With

R = t₁/σ₁ + t₂/σ₂ and B = ε₁t₁/σ₁² + ε₂t₂/σ₂²,

this gives Z ≈ R − iωB and 1/Z ≈ 1/R + iωB/R². The capacitance is the imaginary part of 1/Z divided by ω:

C_low = B/R².

A voltage across the whole stack drives all layers of one material alike. The relaxation rate of this shared motion follows from free decay at zero applied voltage. (For N > 1, an uneven initial charge on the interfaces can also decay with the times ε₁/σ₁ and ε₂/σ₂, but those motions do not show in the total voltage or current.) Replace iω by −1/τ and set Z = 0. Multiplying out the denominators gives

t₁(σ₂ − ε₂/τ) + t₂(σ₁ − ε₁/τ) = 0.

Division by t₁t₂ and solution for τ give

τ = (ε₁/t₁ + ε₂/t₂)/(σ₁/t₁ + σ₂/t₂).

For model conductivities of 10⁻¹² S/cm in ZrO₂ and 10⁻¹⁵ S/cm in Al₂O₃, the resistances t/σ are in the ratio 6 to 1000. At low frequency the Al₂O₃ carries the fraction 1000/1006 = 0.994 of the voltage. The ZrO₂ term in B is negligible here, so C_low is close to 0.994² × 7.969 = 7.87 μF/cm². This is more than twice the high-frequency value, and it is the same for N = 1, 2 and 4. The relaxation time is 8.1 s, which puts the crossover near 0.02 Hz. A large capacitance measured at low frequency can thus come from conduction, but with unchanged bulk conductivities it does not grow with the number of repeats.

**How a real dependence on N can arise**

Suppose that each inner interface changes the local permittivity and thereby adds a length δ to S. If neighbouring interface regions do not overlap and δ does not depend on N, then

1/C = [S + (2N − 1)δ]/ε₀.

A plot of 1/C against N at fixed total thicknesses has slope 2δ/ε₀. A negative δ raises the capacitance and a positive one lowers it.

As a model of intermixing, let k change linearly from k₁ to k₂ over a width w centred on the interface. With u measured from the start of the ramp, k = k₁ + (k₂ − k₁)u/w, and

∫₀ʷ du/k = w ln(k₁/k₂)/(k₁ − k₂).

The sharp interface contributed (w/2)(1/k₁ + 1/k₂) over the same width. The difference is

δ = w[ln(k₁/k₂)/(k₁ − k₂) − (1/k₁ + 1/k₂)/2].

It is negative for k₁ ≠ k₂, because 1/k is a convex function of k: its average along the ramp is smaller than the mean of its end values. For w = 0.2 nm, δ = −0.0038 nm. The capacitance rises above the sharp-interface value by 1.4 % for N = 1, 4.4 % for N = 2 and 11 % for N = 4. This model does show a gain with N, and its cause is a new material at the interfaces. The size of the gain depends on the assumed ramp: if the logarithm of k changes linearly instead, the gain for N = 4 is 5.4 %, and if 1/k changes linearly, δ is zero and there is no gain at all. A width of 0.2 nm is also only about one bond length, so these numbers illustrate the mechanism and do not predict the gain of a real film.

Thin layers can also lose permittivity. If the ZrO₂ sublayers became too thin to crystallize and had k = 20, a rough value for the amorphous form, then S = 6.0/20 + 0.1111 = 0.411 nm. The capacitance would fall to 2.15 μF/cm², 35 % below the crystalline case. More repeats can therefore help or harm, depending on what happens to the material.

A thickness error can imitate either effect. If a length x of ZrO₂ is replaced by Al₂O₃ at fixed T, S grows by x(1/k₂ − 1/k₁). A comparison of laminates needs both totals, not T alone.

**Curved electrodes**

On a cylindrical pillar the area grows with radius r. For a charge Λ per unit length, Gauss's law gives D = Λ/(2πr), which is largest near the inner electrode. Integrating D/(ε₀k) over r gives the capacitance per length

C_len = 2πε₀ / Σ [ln(r_out/r_in)/k],

where the sum runs over the layers and r_in and r_out are the radii of each layer's surfaces. Position now matters, because a low-permittivity layer costs more voltage where D is larger.

For an inner electrode of radius 10 nm and N = 1, the capacitance is 2.91 fF/μm with ZrO₂ inside and 2.52 fF/μm with Al₂O₃ inside. For N = 4 the values are 2.78 and 2.68 fF/μm. Dividing the layers lowers the capacitance in the first order and raises it in the second.

Both sequences approach a common limit. When the pairs are very thin, r hardly changes within one of them. A pair of thickness T/N then contributes S/(Nr) to the sum, which is (S/T)(T/N)/r. Adding the pairs becomes an integral of dr/r, and the sum tends to (S/T) ln(17/10), since the outer radius is 17 nm. The limit is 2.73 fF/μm. Repetition evens out the positions of the two materials, so its effect depends on the order from which one starts.

**The model beside a real memory cell**

DRAM capacitors do use ZrO₂ and Al₂O₃ between TiN electrodes, on tall and narrow structures. The 7 nm stack here is on the thick side for recent cells, as is its 1 nm of Al₂O₃. On such narrow structures the planar assumption is broken, and for the pillar above, going from N = 1 to N = 4 changes the capacitance by about 5 to 6 %. The continuum picture also has an end. At a rough film density of 3.0 g/cm³, one Al₂O₃ formula unit occupies a cube of side 0.38 nm. The 0.25 nm sublayers of N = 4 are thinner than that, so this case illustrates the equations and does not describe a film that could be made with bulk properties.

The electrodes are not ideal either. In the Thomas–Fermi model, with the metal's background permittivity set to that of vacuum, the field in the metal decays over a screening length λ. It starts at D/ε₀, so the voltage lost in each electrode is λD/ε₀, and each electrode adds λ to S. A rough electron density of 5 × 10²² cm⁻³ gives λ = 0.060 nm. Two electrodes then lower C to 2.27 μF/cm², or by 31 %. In SiO₂-equivalent thickness the two electrodes add 3.9 × 2λ = 0.47 nm. That is a large part of the total reached by real TiN/ZrO₂ cells, roughly 0.5 to 0.7 nm, so this crude estimate probably overstates the loss. In this model the correction is the same for every N, because there are two electrodes in each case.

At 0.55 V the fields are 0.54 MV/cm in ZrO₂ and 2.27 MV/cm in Al₂O₃. The latter is well below a rough breakdown field of 8 MV/cm. These fields follow the capacitive division of the voltage, which the leakage estimate below also uses. With the model conductivities above, a voltage held much longer than 8.1 s falls almost entirely on the Al₂O₃ and raises its field to 5.5 MV/cm, which leaves a much smaller margin. For leakage through ideal barriers, take heights of 1.5 eV in ZrO₂ and 2.8 eV in Al₂O₃, a tunnelling mass of 0.3 electron masses and a temperature of 358 K. Electrons are emitted from the negative plate. With ZrO₂ next to that plate, a semiclassical (WKB) estimate gives 2.2 × 10⁻¹³ A/cm² for N = 1 and 6.5 × 10⁻¹³ A/cm² for N = 4. With Al₂O₃ next to it, the current falls instead, from 4.1 × 10⁻¹² to 1.3 × 10⁻¹² A/cm². The current does depend on N, because it depends on where each barrier lies in the potential drop, and the direction of the change depends on the polarity. The WKB estimate leaves out reflection at the abrupt barrier steps, which can change these currents several-fold. Even so, the charge lost in 64 ms stays below 10⁻⁶ of the stored charge in these cases. Current through defects is left out and can be far larger, so this is no prediction of retention.

A laminate may still be worth making for its leakage, its crystal structure or its interfaces. If its capacitance changes with N while both total thicknesses are held fixed, the change is evidence about those properties or about geometry. Further values are in the numerical output below.

Table of computed values

```
ZrO2 total thickness 6.0 nm, permittivity 38
Al2O3 total thickness 1.0 nm, permittivity 9
ZrO2 term t1/k1 = 0.1579 nm; Al2O3 term t2/k2 = 0.1111 nm
Series sum S = 0.2690 nm; formula C/A = 3.2914 uF/cm2
Effective permittivity 26.02
Equivalent SiO2 thickness (k=3.9) 1.049 nm
N=1: sublayers 6.00 and 1.00 nm; sheet-model C/A 3.2914 uF/cm2
N=1: one ZrO2 sublayer 5.608, one Al2O3 sublayer 7.969 uF/cm2
N=2: sublayers 3.00 and 0.50 nm; sheet-model C/A 3.2914 uF/cm2
N=2: one ZrO2 sublayer 11.215, one Al2O3 sublayer 15.938 uF/cm2
N=4: sublayers 1.50 and 0.25 nm; sheet-model C/A 3.2914 uF/cm2
N=4: one ZrO2 sublayer 22.431, one Al2O3 sublayer 31.875 uF/cm2
ZrO2/Al2O3/ZrO2 order: C/A 3.2914 uF/cm2
Bias 0.55 V; plate charge 1.8103 uC/cm2
Field in ZrO2 0.538, in Al2O3 2.272 MV/cm
Rough Al2O3 breakdown field 8 MV/cm
Bound charge per inner interface, size 0.1535 uC/cm2
N=1: inner interfaces 1, sum of sizes 0.1535 uC/cm2, integral of P 12.1851 uC/cm2 nm
N=2: inner interfaces 3, sum of sizes 0.4605 uC/cm2, integral of P 12.1851 uC/cm2 nm
N=4: inner interfaces 7, sum of sizes 1.0745 uC/cm2, integral of P 12.1851 uC/cm2 nm
Islands: Al2O3 2 nm thick, 2 nm wide, lateral period 4 nm
Islands: C/A 3.949 uF/cm2 (+20.0 %); grid change 0.06 %
Islands, separate-column bound 3.655 uF/cm2
Model conductivities ZrO2 1e-12, Al2O3 1e-15 S/cm
Leaky stack: low-frequency C/A 7.874 uF/cm2, all N
Relaxation time 8.10 s; crossover 0.0197 Hz
Mixed width 0.2 nm; change of S per interface -0.00381 nm
N=1, mixed interfaces: C/A 3.339 uF/cm2 (+1.4 %)
N=2, mixed interfaces: C/A 3.437 uF/cm2 (+4.4 %)
N=4, mixed interfaces: C/A 3.654 uF/cm2 (+11.0 %)
Amorphous ZrO2, permittivity 20: C/A 2.154 uF/cm2 (-34.6 %)
Pillar inner radius 10 nm
N=1, pillar: ZrO2 inside 2.912, Al2O3 inside 2.524 fF/um
N=2, pillar: ZrO2 inside 2.825, Al2O3 inside 2.626 fF/um
N=4, pillar: ZrO2 inside 2.777, Al2O3 inside 2.678 fF/um
Pillar, many-repeat limit 2.728 fF/um
Metal electron density 5e+22 cm^-3; screening length 0.0604 nm
With two screened electrodes: C/A 2.272 uF/cm2 (-31.0 %)
Barriers 1.5 and 2.8 eV, mass 0.3 m_e, temperature 358 K
N=1: ideal-barrier current 2.2e-13 A/cm2; charge fraction lost in 64 ms 7.9e-09
N=2: ideal-barrier current 4.5e-13 A/cm2; charge fraction lost in 64 ms 1.6e-08
N=4: ideal-barrier current 6.5e-13 A/cm2; charge fraction lost in 64 ms 2.3e-08
Al2O3 film density 3.0 g/cm3; formula-unit size 0.38 nm
```
